# Stationary Variance of a Noisy Relaxing Mode: Euler and Crank-Nicolson Steps: a program that tests the result

```python
"""
Result under test: for one noisy relaxing mode, dx = -r x dt + sqrt(S) dW,
the exact stationary variance is S/(2r). Explicit Euler steps give
S/(2r) / (1 - r dt/2) when r dt < 2; Crank-Nicolson steps give S/(2r)
for every dt > 0.
Symbols: r decay rate, S noise variance per unit time, dt time step,
z = r dt, theta = implicit weight (0 Euler, 1/2 Crank-Nicolson, 1 backward).
Example: cosine mode of a step edge, with rough parameters for Si(111). The
mobility is an assumed value; the real one may be more than ten times larger,
which would shorten all times in seconds in proportion.
Units: nm, s, eV, K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad

EULER, CRANK = 0.0, 0.5


def advance(x, z, noise, theta):
    """Solve x' - x = -z[(1-theta) x + theta x'] + noise for x'."""
    return ((1 - (1 - theta) * z) * x + noise) / (1 + theta * z)


def summed_variance(z, theta, noise_variance, steps=None):
    """Add the squared responses to all earlier independent noise kicks."""
    response = advance(0.0, z, np.sqrt(noise_variance), theta)
    total, count = response**2, 1
    while count < (steps or 200000):
        response = advance(response, z, 0.0, theta)
        total += response**2
        count += 1
        if steps is None and response**2 < 1e-18 * total:
            break
    return total


# ---------- physical example ----------
temperature = 1170.0       # K
stiffness = 0.3            # eV/nm
mobility = 2000.0          # nm^3/s
length = 500.0             # nm, periodic edge length = wavelength
terrace = 100.0            # nm, distance to each neighbouring step
repulsion = 0.02           # eV nm, elastic energy per length = repulsion/w^2
kink_depth = 0.33          # nm
shortest_wave = 20.0       # nm, shortest wavelength kept in the slope estimate
kT = constants.k * temperature / constants.e
q = 2 * np.pi / length
r = mobility * stiffness * q**2 / kT
S = 4 * mobility / length
variance = S / (2 * r)

# Decay rate and noise of the mode from a discretized edge
cells = 400
dy = length / cells
y = (np.arange(cells) + 0.5) * dy
wave = np.cos(q * y)
projector = 2 * dy / length * wave
curvature = (np.roll(wave, 1) - 2 * wave + np.roll(wave, -1)) / dy**2
r_lattice = -projector @ (mobility * stiffness / kT * curvature)
S_lattice = np.sum(projector**2 * 2 * mobility / dy)
assert abs(r_lattice / r - 1) < 1e-4       # lattice error is (q dy)^2/12
assert abs(S_lattice / S - 1) < 1e-10

# Stationary variance: time integral, and Boltzmann average of edge energy
time_integral = S / r * quad(lambda u: np.exp(-2 * u), 0, np.inf)[0]
unit_energy = quad(lambda s: 0.5 * stiffness * (q * np.sin(q * s))**2,
                   0, length)[0]
cut = 10 * np.sqrt(kT / (2 * unit_energy))
weight = lambda a: np.exp(-unit_energy * a**2 / kT)
boltzmann = (quad(lambda a: a**2 * weight(a), -cut, cut)[0]
             / quad(weight, -cut, cut)[0])
assert abs(time_integral / variance - 1) < 1e-7
assert abs(boltzmann / variance - 1) < 1e-7

# ---------- stationary variance of the schemes ----------
for z in (0.05, 0.4, 1.0, 1.7, 3.0, 8.0):
    kick = S * z / r
    for theta in (0.0, 0.25, 0.5, 0.75, 1.0):
        new = advance(1.3, z, 0.7, theta)
        residual = new - 1.3 + z * ((1 - theta) * 1.3 + theta * new) - 0.7
        assert abs(residual) < 1e-12
        if abs(advance(1.0, z, 0.0, theta)) < 1:
            found = summed_variance(z, theta, kick)
            law = variance / (1 + (theta - 0.5) * z)
            assert abs(found / law - 1) < 1e-9
    # One Crank-Nicolson step leaves the exact variance where it is
    kept = (variance * advance(1.0, z, 0.0, CRANK)**2
            + kick * advance(0.0, z, 1.0, CRANK)**2)
    assert abs(kept / variance - 1) < 1e-12
    # Crank-Nicolson damping with noise wrongly left undivided
    response, wrong = np.sqrt(kick), 0.0
    for _ in range(3000):
        wrong += response**2
        response = advance(response, z, 0.0, CRANK)
    assert abs(wrong / (variance * (1 + z / 2)**2) - 1) < 1e-9

# Transient from a straight edge
for theta in (EULER, CRANK):
    factor = advance(1.0, 0.4, 0.0, theta)
    final = variance / (1 + (theta - 0.5) * 0.4)
    part = summed_variance(0.4, theta, S * 0.4 / r, steps=5)
    assert abs(part / (final * (1 - factor**10)) - 1) < 1e-10

# Loss of the stationary state in Euler steps
marginal = [summed_variance(2.0, EULER, 1.0, steps=n) for n in (20, 40)]
assert np.allclose(marginal, [20, 40])
dt_bad = 2.5
bad = [summed_variance(r * dt_bad, EULER, S * dt_bad, steps=n)
       for n in (10, 20)]
assert r * dt_bad > 2 and bad[1] > 10 * bad[0]

# Leading relative errors of the effective decay rate
small = 0.02
rate_error = {th: -np.log(advance(1.0, small, 0.0, th)) / small - 1
              for th in (EULER, CRANK)}
assert abs(rate_error[EULER] / (small / 2) - 1) < 0.02
assert abs(rate_error[CRANK] / (small**2 / 12) - 1) < 0.02

# ---------- random trajectories, all started from a straight edge ----------
rng = np.random.default_rng(12345)
walkers, walk_steps = 200000, 80
sampled = {}
for theta, dt in ((EULER, 0.5), (EULER, 1.0), (EULER, 2.0),
                  (CRANK, 0.5), (CRANK, 1.0), (CRANK, 2.0), (CRANK, 5.0)):
    x = np.zeros(walkers)
    for _ in range(walk_steps):
        previous = x
        x = advance(x, r * dt, np.sqrt(S * dt) * rng.standard_normal(walkers),
                    theta)
    ratio = np.mean(x**2) / variance
    lag = np.mean(x * previous) / np.mean(previous**2)
    expected = 1 / (1 - r * dt / 2) if theta == EULER else 1.0
    # five standard errors of a Gaussian variance and of a correlation
    assert abs(ratio / expected - 1) < 5 * np.sqrt(2 / walkers)
    assert abs(lag - advance(1.0, r * dt, 0.0, theta)) < 5 / np.sqrt(walkers)
    sampled[theta, dt] = (ratio, lag)

# Largest Euler step for a one per cent variance error
tolerance = 0.01
dt_one_percent = 2 * tolerance / (1 + tolerance) / r
check = summed_variance(r * dt_one_percent, EULER, S * dt_one_percent)
assert abs(check / variance - 1 - tolerance) < 1e-8

# ---------- neglected effects ----------
mode_count = int(length / shortest_wave)
slope2 = sum((q * n)**2 * 2 * kT / (length * stiffness * (q * n)**2)
             for n in range(1, mode_count + 1))
gauss = lambda s: np.exp(-s**2 / (2 * slope2)) / np.sqrt(2 * np.pi * slope2)
reach = 10 * np.sqrt(slope2)
softening = 1 - quad(lambda s: gauss(s) * (1 + s**2)**-1.5, -reach, reach)[0]
assert abs(softening - 1.5 * slope2) < 6 * slope2**2
# Entropic confinement of a very long edge: harmonic spring giving the hard-wall
# mean square width. It does not size the effect on the periodic edge used here:
# if its mean position is free, hard walls lower the mode variance by about 1.6%.
wall_width2 = quad(lambda s: s**2 * np.cos(np.pi * s / (2 * terrace))**2
                   / terrace, -terrace, terrace)[0]
spring = kT**2 / (4 * stiffness * wall_width2**2)
scale = np.sqrt(spring / stiffness)
width_integral = (kT / (np.pi * stiffness * scale)
                  * quad(lambda u: 1 / (1 + u**2), 0, np.inf)[0])
assert abs(width_integral / wall_width2 - 1) < 1e-7
pair = lambda s: repulsion / (terrace + s)**2 + repulsion / (terrace - s)**2
shift = 1.0
elastic = (pair(shift) - 2 * pair(0.0) + pair(-shift)) / shift**2
assert abs(elastic / (12 * repulsion / terrace**4) - 1) < 1e-2
restoring = stiffness * q**2

# ---------- output ----------
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"step stiffness (rough) = {stiffness:.2f} eV/nm")
print(f"step mobility (assumed) = {mobility:.0f} nm^3/s")
print(f"edge length = wavelength = {length:.0f} nm")
print(f"wave number q = {q:.6f} 1/nm")
print(f"decay rate r = {r:.4f} 1/s, relaxation time = {1 / r:.4f} s")
print(f"noise variance rate S = {S:.3f} nm^2/s")
print(f"exact variance = {variance:.4f} nm^2, rms = {variance**0.5:.4f} nm")
print(f"Boltzmann quadrature variance = {boltzmann:.4f} nm^2")
print("Variance / exact variance, from summed noise responses:")
for dt in (0.1, 0.5, 1.0, 2.0, 5.0):
    z = r * dt
    cn = summed_variance(z, CRANK, S * dt) / variance
    eu = (f"{summed_variance(z, EULER, S * dt) / variance:.4f}"
          if z < 2 else "none")
    print(f" dt = {dt:.1f} s, r dt = {z:.4f}: Euler {eu}, CN {cn:.6f}")
print(f"Random trajectories: {walkers} walkers, {walk_steps} steps")
print(f"relative standard error of variance = {np.sqrt(2 / walkers):.4f}")
for (theta, dt), (ratio, lag) in sampled.items():
    name = "Euler" if theta == EULER else "CN"
    g = advance(1.0, r * dt, 0.0, theta)
    print(f" {name} dt = {dt:.1f} s: variance ratio {ratio:.4f}")
    print(f"  lag-one corr.: sampled {lag:.4f}, g {g:.4f}, "
          f"exact {np.exp(-r * dt):.4f}")
one_cn = summed_variance(r, CRANK, S, steps=1) / variance
one_eu = summed_variance(r, EULER, S, steps=1) / variance
print("Variance ratio after one 1 s step from a straight edge:")
print(f" exact {1 - np.exp(-2 * r):.4f}, CN {one_cn:.4f}, Euler {one_eu:.4f}")
print(f"Euler stability limit dt = {2 / r:.4f} s")
print(f"Euler dt = {dt_bad} s: rms after 10, 20 steps = "
      f"{bad[0]**0.5:.1f}, {bad[1]**0.5:.1f} nm")
print(f"Euler dt for 1% variance error = {dt_one_percent:.5f} s")
print("Scales related to neglected effects:")
print(f" mean square slope (waves >= {shortest_wave:.0f} nm) = {slope2:.4f}")
print(f" softening by finite slope = {100 * softening:.2f} %")
print(f" terrace = {terrace:.0f} nm, repulsion = {repulsion:.2f} eV nm (rough)")
print(f" entropic spring (very long edge) / restoring = {spring / restoring:.2e}")
print(f" elastic confinement / restoring = {elastic / restoring:.2e}")
print(f" kink depth {kink_depth:.2f} nm / mode rms = "
      f"{kink_depth / variance**0.5:.3f}")
low, high = [summed_variance(f * r * 0.5, EULER, S * f * 0.5) / variance
             for f in (0.5, 1.5)]
print(f" Euler ratio, dt 0.5 s, mobility -50%, +50%: {low:.4f}, {high:.4f}")
print("checks complete")
```

Printed output:

```
temperature = 1170 K, kT = 0.10082 eV
step stiffness (rough) = 0.30 eV/nm
step mobility (assumed) = 2000 nm^3/s
edge length = wavelength = 500 nm
wave number q = 0.012566 1/nm
decay rate r = 0.9397 1/s, relaxation time = 1.0641 s
noise variance rate S = 16.000 nm^2/s
exact variance = 8.5129 nm^2, rms = 2.9177 nm
Boltzmann quadrature variance = 8.5129 nm^2
Variance / exact variance, from summed noise responses:
 dt = 0.1 s, r dt = 0.0940: Euler 1.0493, CN 1.000000
 dt = 0.5 s, r dt = 0.4699: Euler 1.3071, CN 1.000000
 dt = 1.0 s, r dt = 0.9397: Euler 1.8863, CN 1.000000
 dt = 2.0 s, r dt = 1.8795: Euler 16.5974, CN 1.000000
 dt = 5.0 s, r dt = 4.6987: Euler none, CN 1.000000
Random trajectories: 200000 walkers, 80 steps
relative standard error of variance = 0.0032
 Euler dt = 0.5 s: variance ratio 1.3113
  lag-one corr.: sampled 0.5311, g 0.5301, exact 0.6251
 Euler dt = 1.0 s: variance ratio 1.8795
  lag-one corr.: sampled 0.0604, g 0.0603, exact 0.3907
 Euler dt = 2.0 s: variance ratio 16.6454
  lag-one corr.: sampled -0.8796, g -0.8795, exact 0.1527
 CN dt = 0.5 s: variance ratio 0.9984
  lag-one corr.: sampled 0.6185, g 0.6195, exact 0.6251
 CN dt = 1.0 s: variance ratio 0.9928
  lag-one corr.: sampled 0.3588, g 0.3607, exact 0.3907
 CN dt = 2.0 s: variance ratio 1.0011
  lag-one corr.: sampled 0.0297, g 0.0311, exact 0.1527
 CN dt = 5.0 s: variance ratio 0.9989
  lag-one corr.: sampled -0.4038, g -0.4029, exact 0.0091
Variance ratio after one 1 s step from a straight edge:
 exact 0.8473, CN 0.8699, Euler 1.8795
Euler stability limit dt = 2.1282 s
Euler dt = 2.5 s: rms after 10, 20 steps = 139.5, 2796.1 nm
Euler dt for 1% variance error = 0.02107 s
Scales related to neglected effects:
 mean square slope (waves >= 20 nm) = 0.0336
 softening by finite slope = 4.51 %
 terrace = 100 nm, repulsion = 0.02 eV nm (rough)
 entropic spring (very long edge) / restoring = 1.05e-04
 elastic confinement / restoring = 5.07e-05
 kink depth 0.33 nm / mode rms = 0.113
 Euler ratio, dt 0.5 s, mobility -50%, +50%: 1.1331, 1.5442
checks complete
```
